# Pairing of Natural Orbitals for Chemical Valence and the Orbital Energy Partition, part 1

(Sections cited here and not found follow in the second part.)

## The paired spectrum of the deformation density matrix

A chemist who has computed an adduct AB and wants to divide the orbital relaxation energy into channels has three choices to make before any number can be read. The deformation density matrix must be referred to some starting density, either the plain sum of the fragment densities or the density of the antisymmetrised product of the fragment determinants. Its eigenvectors, the natural orbitals for chemical valence (NOCVs), must be grouped into channels. An energy must then be attached to each channel with some Fock or Kohn–Sham matrix. The third choice, the matrix, is settled separately by an average along a path between the two densities. The first two hang on one property of the spectrum, namely whether every eigenvalue $+\nu$ has a partner $-\nu$. If it has, each pair moves density without changing the electron number and carries an energy that is independent of the zero of the potential. For closed-shell fragments and a closed-shell adduct, the pairing holds with the antisymmetrised reference and a single-determinant final state. It can fail as soon as either density matrix, divided by two, ceases to be idempotent. With open shells the argument applies to each spin separately.

The setting is a finite basis of $M$ atomic orbitals with overlap matrix $S$. An AO density matrix $D^{\rm AO}$ is carried to the orthonormal Löwdin basis by $D=S^{1/2}D^{\rm AO}S^{1/2}$, and all algebra below is done there, in atomic units. An eigenvalue equation $\Delta D\,y=\nu y$ becomes, after the substitution $y=S^{1/2}c$ and multiplication by $S^{1/2}$ from the left, the generalised problem $S\,\Delta D^{\rm AO}S\,c=\nu S c$, which has the same eigenvalues.

Let the columns of the $M\times N$ matrix $C_f$ hold the occupied orbitals of both fragments, computed separately and placed at the geometry of the adduct. They are assumed linearly independent, but orbitals of different fragments overlap. The reference state $\Psi_0$ is the normalised Slater determinant built from them. Replacing $C_f$ by $C_fT$ with an invertible $T$ multiplies a determinant by a power of $\det T$, which normalisation removes up to a phase, so $\Psi_0$ depends on the span of the columns alone. The matrix

$$Q=C_f\,(C_f^\dagger C_f)^{-1}C_f^\dagger$$

is Hermitian. It obeys $Q^2=Q$, because the inner product $C_f^\dagger C_f$ cancels one inverse, and $QC_f=C_f$, so it is the orthogonal projector on that span. Under $C_f\to C_fT$ the inverse becomes $T^{-1}(C_f^\dagger C_f)^{-1}(T^\dagger)^{-1}$ and $Q$ is unchanged, so Löwdin and Gram–Schmidt orthogonalisation give the same $Q=C_0C_0^\dagger$ with $C_0^\dagger C_0=1$. The relaxed determinant has orthonormal occupied orbitals $C$ and projector $P=CC^\dagger$. For a closed shell $D_0=2Q$, $D=2P$, and $\Delta D=D-D_0=2A$ with $A=P-Q$. The eigenvalues of $A$ are called $\lambda$, those of $\Delta D$ are $\nu=2\lambda$.

The ranks are left free at first, to see where their equality enters. Define a second Hermitian matrix $B=1-P-Q$. With $P^2=P$ and $Q^2=Q$,

$$A^2=P+Q-PQ-QP,$$

$$B^2=1-2(P+Q)+(P+Q)^2=1-P-Q+PQ+QP,$$

where $(P+Q)^2=P+Q+PQ+QP$ was used. The sum is $A^2+B^2=1$. For the products,

$$AB=(P-Q)-(P-Q)(P+Q)=(P-Q)-(P+PQ-QP-Q)=QP-PQ,$$

$$BA=(P-Q)-(P+Q)(P-Q)=(P-Q)-(P-PQ+QP-Q)=PQ-QP,$$

so that $AB+BA=0$. Each of the two identities uses idempotency of both matrices, and neither uses the ranks.

Let $A\psi=\lambda\psi$ with $\|\psi\|=1$; $\lambda$ is real since $A$ is Hermitian. Anticommutation gives $A(B\psi)=-BA\psi=-\lambda\,B\psi$, and the first identity gives

$$\|B\psi\|^2=\langle\psi|B^2|\psi\rangle=\langle\psi|1-A^2|\psi\rangle=1-\lambda^2 .$$

A squared norm is not negative, so $-1\le\lambda\le1$. For $|\lambda|<1$ the vector $B\psi$ is nonzero and is an eigenvector for $-\lambda$. To compare multiplicities, let $E_\lambda$ be the eigenspace of $\lambda$. $B$ maps $E_\lambda$ into $E_{-\lambda}$, and no nonzero vector is sent to zero because its norm is multiplied by $\sqrt{1-\lambda^2}>0$. An injective linear map requires $\dim E_\lambda\le\dim E_{-\lambda}$. The same argument with the signs exchanged gives the reverse inequality. Hence for $0<|\lambda|<1$ the eigenvalues $\lambda$ and $-\lambda$ have equal multiplicity, whatever the ranks of $P$ and $Q$.

At $\lambda=\pm1$ the vector $B\psi$ vanishes and the argument gives nothing. If $\lambda=+1$, then $\langle\psi|P|\psi\rangle-\langle\psi|Q|\psi\rangle=1$. Both expectation values equal squared norms, $\|P\psi\|^2$ and $\|Q\psi\|^2$, and lie in $[0,1]$, so $\|P\psi\|=1$ and $\|Q\psi\|=0$, which means $P\psi=\psi$ and $Q\psi=0$. Conversely such a vector has $A\psi=\psi$. Thus $E_{+1}$ consists of orbitals that are fully occupied in the final state and empty in the reference, and $E_{-1}$ of those with the roles exchanged. Let $n_\pm=\dim E_{\pm1}$. The trace of a projector is its rank, and in the sum over eigenvalues the zero terms vanish and the terms with $0<|\lambda|<1$ cancel in pairs, so

$$\operatorname{rank}P-\operatorname{rank}Q=\operatorname{Tr}A=\sum_i\lambda_i=n_+-n_- .$$

The same cancellation holds for every odd power, $\operatorname{Tr}A^{2m+1}=n_+-n_-$. The role of equal rank is therefore narrower than the phrase "equal-rank projectors" suggests. Idempotency pairs the interior of the spectrum, and equal rank, which is conservation of the electron number, is the necessary and sufficient condition for $n_+=n_-$. With both, the whole spectrum is symmetric about zero.

In an unrestricted calculation each spin has its own pair of projectors, and the result applies to $A^\alpha$ and $A^\beta$ separately, with eigenvalues in $[-1,1]$. If the fragments are prepared with a total spin projection that differs from the final one by one spin flip, the ranks differ by $+1$ in one spin and $-1$ in the other, and each spin has one unpaired eigenvalue of modulus one. The spin-summed matrix $A^\alpha+A^\beta$ is in general not a difference of two projectors, and it need not be paired. Two hydrogen atoms with opposite spins that form closed-shell H$_2$ are an example. The final state contributes $2P$, with $P$ the projector on the gerade bonding orbital, and the reference contributes the sum of the projectors on the two atomic orbitals. The ungerade part of the difference has rank one. The gerade part has rank two when the bonding orbital differs from the normalised sum of the atomic orbitals. Three eigenvalues are then nonzero, and an odd number of them cannot be symmetric about zero. The numerical check asserts the map $\psi\to B\psi$, its norm, the counts and the traces of $A^3$ and $A^5$ for random complex projectors in nine dimensions: ranks 4 and 2 give two pairs and two unpaired eigenvalues $+1$, and ranks 4 and 4 with one forced right angle give three pairs and $n_+=n_-=1$.

For equal rank $N$ the eigenvectors can be constructed. Take the singular value decomposition of the $N\times N$ overlap of the two occupied sets, $C_0^\dagger C=U\Sigma V^\dagger$, with unitary $U,V$ and non-negative diagonal $\Sigma$. The columns $u_k$ of $C_0U$ and $v_k$ of $CV$ are orthonormal bases of the two occupied spaces, the corresponding orbitals, so $Q=\sum_ku_ku_k^\dagger$ and $P=\sum_kv_kv_k^\dagger$. Their mutual overlap is $U^\dagger C_0^\dagger CV=\Sigma$. Each singular value is the overlap of two unit vectors, lies in $[0,1]$, and defines a principal angle:

$$\langle u_k|v_l\rangle=\cos\theta_k\,\delta_{kl},\qquad0\le\theta_k\le\pi/2 .$$

Write $c_k=\cos\theta_k$ and $s_k=\sin\theta_k$. If $\theta_k=0$, then $v_k=u_k$ and this index drops out of $A=\sum_k(v_kv_k^\dagger-u_ku_k^\dagger)$. Otherwise set $w_k=(v_k-c_ku_k)/s_k$. Then $\langle u_l|w_k\rangle=(c_k\delta_{kl}-c_k\delta_{kl})/s_k=0$ for all $l$, so $w_k$ is a virtual orbital of the reference, and

$$s_ks_l\langle w_k|w_l\rangle=\delta_{kl}-c_k^2\delta_{kl}-c_k^2\delta_{kl}+c_k^2\delta_{kl}=s_k^2\,\delta_{kl},$$

so the $w_k$ are orthonormal. The planes spanned by $(u_k,w_k)$ are mutually orthogonal, and $A$ vanishes on everything orthogonal to them. There are at most $N$ planes because there are $N$ indices, and at most $M-N$ because the $w_k$ are orthonormal vectors in the $(M-N)$-dimensional virtual space. The random cases show four pairs for rank 4 and three pairs for rank 6 in nine dimensions, which is $\min(N,M-N)$.

Within one plane, dropping the index, $u=(1,0)^T$ and $v=(c,s)^T$, so

$$A=\begin{pmatrix}c^2-1&sc\\sc&s^2\end{pmatrix}=\begin{pmatrix}-s^2&sc\\sc&s^2\end{pmatrix}.$$

The trace is zero and the determinant is $-s^4-s^2c^2=-s^2$, so $\lambda^2=s^2$ and $\lambda=\pm\sin\theta$. The eigenvectors are

$$\psi_\pm=\cos\alpha_\pm\,u+\sin\alpha_\pm\,w,\qquad\alpha_\pm=\theta/2\pm\pi/4 .$$

To verify this, note that a unit vector at angle $\alpha$ has overlaps $\cos(\theta-\alpha)$ with $v$ and $\cos\alpha$ with $u$, so $A\psi=\cos(\theta-\alpha)\,v-\cos\alpha\,u$. For $\alpha_+$ one has $\theta-\alpha_+=\alpha_+-\pi/2$, hence $\cos(\theta-\alpha_+)=\sin\alpha_+$. The $w$ component of $A\psi_+$ is $s\sin\alpha_+$, as required. The $u$ component is $c\sin\alpha_+-\cos\alpha_+$, and it equals $s\cos\alpha_+$ because $c\sin\alpha_+-s\cos\alpha_+=\sin(\alpha_+-\theta)=\sin(\pi/2-\alpha_+)=\cos\alpha_+$. For $\alpha_-$ one has $\theta-\alpha_-=\alpha_-+\pi/2$, hence $\cos(\theta-\alpha_-)=-\sin\alpha_-$. The $w$ component is $-s\sin\alpha_-$, and the $u$ component $-c\sin\alpha_--\cos\alpha_-$ equals $-s\cos\alpha_-$ because $s\cos\alpha_--c\sin\alpha_-=\sin(\theta-\alpha_-)=\cos\alpha_-$. The two NOCVs lie at $45^\circ$ on either side of the bisector of $u$ and $v$.

The closed-shell eigenvalues are $\pm\nu_k$ with $\nu_k=2\sin\theta_k$ between 0 and 2. The occupations of the NOCVs follow from the overlaps just found and $2\cos^2x=1+\cos2x$:

$$\langle\psi_\pm|D|\psi_\pm\rangle=2\cos^2(\theta/2\mp\pi/4)=1\pm\sin\theta,$$

$$\langle\psi_\pm|D_0|\psi_\pm\rangle=2\cos^2(\theta/2\pm\pi/4)=1\mp\sin\theta .$$

For small $\theta$ both NOCVs are close to half filled before and after relaxation, being nearly equal mixtures of an occupied and a virtual orbital. The name "donor orbital" for $\psi_-$ is apt in the opposite limit: at $\theta=\pi/2$ the formulas give $\psi_-=u$ and $\psi_+=w=v$, and two electrons move from one to the other.

The part of $\Delta D$ in plane $k$ can be written in the eigenbasis or in its original form,

$$\Delta D_k=\nu_k\big(\psi_{k+}\psi_{k+}^\dagger-\psi_{k-}\psi_{k-}^\dagger\big)=2\big(v_kv_k^\dagger-u_ku_k^\dagger\big),$$

and $\Delta D=\sum_k\Delta D_k$. Each term is traceless, so the density $\Delta\rho_k(\mathbf r)=\nu_k(|\psi_{k+}|^2-|\psi_{k-}|^2)$ integrates to zero. For real orbitals, inserting $v=cu+sw$ gives

$$\Delta\rho_k=2\big[s^2(w^2-u^2)+2sc\,uw\big].$$

The number of electrons that leave the occupied orbital $u$ for the virtual orbital $w$ is $2s^2=\nu^2/2$, of second order in the angle, while the first-order density change is the interference term $4sc\,uw$, which integrates to zero by orthogonality. The eigenvalue $\nu$ is the change of occupation of $\psi_+$. It is a different quantity from the population promoted into the virtual space.

A linear H$_4$ chain treated as H$_2$ + H$_2$ shows the numbers. The bonds are 0.75 Å long, the gap between the molecules is 1.25 Å, and the level is restricted Hartree–Fock in the cc-pVDZ basis, with $M=20$ and $N=2$; each fragment is computed in its own basis functions, without counterpoise correction. At most $\min(2,18)=2$ pairs can occur, and the program asserts that four eigenvalues are nonzero and symmetric. The singular values give $\cos\theta_1=0.998038$ and $\cos\theta_2=0.999023$, that is $\theta_1=3.5899^\circ$ and $\theta_2=2.5333^\circ$. Diagonalisation of $\Delta D$ gives $\nu_1=0.125230$ and $\nu_2=0.088400$, and their agreement with $2\sin\theta_k$ is tested. These digits belong to this basis; cc-pVTZ gives $0.1318$ and $0.0947$, some 5 to 7 per cent larger. The occupation of $\psi_{1+}$ rises from $1-0.06261=0.93739$ to $1.06261$ electrons, while the population promoted from $u_1$ to $w_1$ is $0.125230^2/2=0.0078$ electrons, sixteen times smaller than $\nu_1$.

Inversion through the centre of the chain commutes with $P$ and $Q$, hence with $A$, and the four nonzero eigenvalues are nondegenerate, so each of these NOCVs has definite parity. $B$ also commutes with inversion, so the partners share their parity. Pair 1 is gerade and pair 2 ungerade. Ungerade orbitals vanish at the centre, so $\Delta\rho_2$ is zero there, and the whole deformation density at the midpoint of the gap, $+0.0713$ e/Å$^3$ ($+0.078$ in cc-pVTZ), belongs to pair 1. The gerade channel accumulates density between the two molecules.

The same system shows how the pairing is lost with the plain sum of fragment densities as reference. Let $a$ and $b$ be the normalised bonding orbitals of the two molecules, images of each other under inversion, with signs chosen so that $\sigma=\langle a|b\rangle>0$. The normalised combinations are $\phi_g=(a+b)/\sqrt{2(1+\sigma)}$ and $\phi_u=(a-b)/\sqrt{2(1-\sigma)}$. Since $(a+b)(a+b)^\dagger+(a-b)(a-b)^\dagger=2aa^\dagger+2bb^\dagger$,

$$aa^\dagger+bb^\dagger=(1+\sigma)\,\phi_g\phi_g^\dagger+(1-\sigma)\,\phi_u\phi_u^\dagger .$$

This matrix has the same span as $Q$ and trace 2, but its eigenvalues are $1\pm\sigma$ and it is not a projector. By parity $\phi_g=u_1$ and $\phi_u=u_2$ up to sign. In each plane the matrix to be diagonalised is now $vv^\dagger-\kappa\,uu^\dagger$ with $\kappa=1\pm\sigma$. Its diagonal elements are $c^2-\kappa$ and $s^2$ and its off-diagonal element is $sc$, so the trace is $1-\kappa$, the determinant is $(c^2-\kappa)s^2-s^2c^2=-\kappa s^2$, and

$$\lambda=\tfrac12\Big[(1-\kappa)\pm\sqrt{(1-\kappa)^2+4\kappa s^2}\Big].$$

With $\sigma=0.20575$ and $s_1=0.062615$, the gerade plane has $\kappa=1.20575$, $(1-\kappa)^2=0.042333$, $4\kappa s_1^2=0.018909$ and a square root of $0.24747$, so $\nu=2\lambda=-0.20575\pm0.24747$, which is $+0.04172$ and $-0.45322$. With $s_2=0.044200$, the ungerade plane has $\kappa=0.79425$, $4\kappa s_2^2=0.006207$ and a root of $0.22032$, so $\nu=+0.42607$ and $-0.01457$. These four values are the ones printed from direct diagonalisation. They sum to zero, but the extreme eigenvalues differ in modulus by $0.45322-0.42607=0.02715$ electrons. They look roughly paired and yet belong to different parities: the near match reflects the Pauli shift of about $2\sigma$ electrons from $\phi_g$ to $\phi_u$ that orthogonalisation enforces, and it would become an exact pair, $\pm2\sigma$, at $s_1=s_2=0$.

The final state can spoil the pairing as well. A correlated one-particle density matrix has fractional natural occupations, so $D/2$ is not idempotent and the two identities for $A$ and $B$ have no basis. With the unrelaxed MP2 density of the chain and the orthogonalised Hartree–Fock reference, the outer eigenvalues are $-0.12968$, $-0.09580$, $+0.08199$ and $+0.12075$. The largest mismatch is $0.09580-0.08199=0.01381$ electrons ($0.0165$ in cc-pVTZ). These four sum to $-0.02274$, which the remaining eigenvalues must make up, since the total trace is tested to vanish. A zero trace follows from electron conservation alone and does not imply pairing. The first of the three choices is thereby settled for closed-shell fragments and a closed-shell adduct: the antisymmetrised product guarantees pairs, together with a determinantal final state with integer occupations. With open shells the guarantee holds for each spin separately, provided that its electron number is conserved.

For closed shells, the antisymmetrised fragment product and a single-determinant final state guarantee that the NOCV eigenvalues come in pairs $\pm\nu_k$, each pair moving density without changing the electron number. It remains to attach an energy to each pair, using a Fock or Kohn–Sham matrix averaged along a path between the two densities.
